\section{Solubility-limiting phase and optimal growth condition}

An impurity X replaces an atom A in the binary compound AB. X and B also form a compound X$_m$B$_n$, with positive integers $m$ and $n$. The problems below determine which chemical potential of B gives the highest equilibrium concentration of X on the A site.

The chemical potential of element $i$ is written $\mu_i=\mu_i^0+\Delta\mu_i$, where $\mu_i^0$ is the energy per atom of the elemental reference phase. For nitrogen the reference is half the energy of an N$_2$ molecule. The deviations are abbreviated as
\begin{equation}
a=\Delta\mu_A,\qquad b=\Delta\mu_B,\qquad x=\Delta\mu_X .
\end{equation}
The formation enthalpies per formula unit are
\begin{equation}
H=\Delta H_f(\mathrm{AB})<0,\qquad H_X=\Delta H_f(\mathrm{X}_m\mathrm{B}_n)<0 .
\end{equation}

Four premises hold throughout. The host AB is in equilibrium with its surroundings. The competing phases are the elements A, B and X and the compound X$_m$B$_n$. Free energies of formation are replaced by the enthalpies $H$ and $H_X$, taken as independent of temperature. The impurity occurs as isolated X$_A$ at low concentration.

\subsection*{Problem 1: Formation energy in terms of $b$ and $x$}

Express the formation energy of X$_A$ in charge state $q$ through $b$ and $x$, and find the range open to $b$.

\textbf{Solution.} To form the defect, one atom A goes to its reservoir and one atom X is taken from its own. With $E[\cdot]$ the energy of a supercell, $E_V$ the valence-band edge, $\varepsilon_F$ the Fermi level measured from that edge, and $E_\mathrm{corr}$ the finite-size correction,
\begin{equation}
E_f=E[\mathrm{X}_A^q]-E[\mathrm{AB}]+\mu_A-\mu_X+q(E_V+\varepsilon_F)+E_\mathrm{corr}.
\end{equation}
All terms except $a$ and $x$ are collected in $E_0$:
\begin{equation}
E_0=E[\mathrm{X}_A^q]-E[\mathrm{AB}]+\mu_A^0-\mu_X^0+q(E_V+\varepsilon_F)+E_\mathrm{corr}.
\end{equation}
At fixed $q$ and $\varepsilon_F$ this is a constant, and $E_f=E_0+a-x$.

Equilibrium with the host requires $\mu_A+\mu_B$ to equal the energy of one formula unit of AB. After subtraction of the elemental references this reads $a+b=H$. Eliminating $a$ gives
\begin{equation}
E_f=E_0+H-b-x. \label{eq:ef}
\end{equation}
Elemental A does not precipitate if $a\le 0$, and elemental B does not precipitate if $b\le 0$. The first condition is $b\ge H$, so that
\begin{equation}
H\le b\le 0 . \label{eq:window}
\end{equation}
The end $b=H$ is the B-poor limit, where $a=0$ and AB coexists with elemental A. The end $b=0$ is the B-rich limit. At fixed $x$, raising $b$ by an amount $\delta$ lowers $E_f$ by $\delta$, because the A atom is released into a reservoir whose chemical potential has fallen by $\delta$.

\subsection*{Problem 2: The ceiling on the impurity chemical potential}

Find the largest $x$ allowed at a given $b$, and the phase that sets it.

\textbf{Solution.} Two phases can take up excess X. Elemental X stays absent, or just coexists, if
\begin{equation}
x\le 0 .
\end{equation}
The compound stays absent, or just coexists, if $m\mu_X+n\mu_B$ does not exceed the energy of one formula unit of X$_m$B$_n$. With the references subtracted,
\begin{equation}
mx+nb\le H_X\quad\Longrightarrow\quad x\le\frac{H_X-nb}{m}.
\end{equation}
Both conditions must hold, so the ceiling is the smaller of the two bounds:
\begin{equation}
x_\mathrm{max}(b)=\min\!\left(0,\ \frac{H_X-nb}{m}\right). \label{eq:xmax}
\end{equation}
The bounds are equal when $H_X-nb=0$, that is, at
\begin{equation}
b_k=\frac{H_X}{n}. \label{eq:kink}
\end{equation}
For $b>b_k$ the second bound is negative and X$_m$B$_n$ is the solubility-limiting phase. For $b<b_k$ the second bound is positive and elemental X is the limiting phase. Since $H_X<0$, $b_k$ is negative, and the compound therefore limits the solubility at the B-rich end. The changeover lies within the window \eqref{eq:window} if $H_X/n\ge H$. If $H_X/n<H$, the compound is the limiting phase over the whole window.

\subsection*{Problem 3: The minimum formation energy}

Find the lowest formation energy at given $b$, and its slope on either side of $b_k$.

\textbf{Solution.} By \eqref{eq:ef}, $E_f$ falls as $x$ rises, so its minimum at fixed $b$ is reached at $x=x_\mathrm{max}(b)$. Because $-\min(0,y)=\max(0,-y)$,
\begin{equation}
E_\mathrm{min}(b)=E_0+H-b+\max\!\left(0,\ \frac{nb-H_X}{m}\right). \label{eq:emin}
\end{equation}
For $b\ge b_k$ the maximum is the second entry. In the full notation the result on this branch is
\begin{equation}
E_f=E_0+\Delta H_f(\mathrm{AB})-\frac{\Delta H_f(\mathrm{X}_m\mathrm{B}_n)}{m}+\left(\frac nm-1\right)\Delta\mu_B . \label{eq:branch}
\end{equation}
For $b\le b_k$ the maximum is zero, and
\begin{equation}
E_f=E_0+\Delta H_f(\mathrm{AB})-\Delta\mu_B . \label{eq:elem}
\end{equation}
At $b=b_k$ both expressions give $E_0+H-H_X/n$, so the curve is continuous. Its slope is
\begin{equation}
\frac{dE_\mathrm{min}}{db}=
\begin{cases}
-1, & b<b_k,\\[2pt]
\dfrac nm-1, & b>b_k .
\end{cases}
\label{eq:slope}
\end{equation}
The slope jumps upward by $n/m$ at $b_k$, which makes a kink.

The two terms of the upper slope have separate origins. The term $-1$ comes from the A site, which becomes easier to vacate as $b$ rises. The term $n/m$ comes from the ceiling on $x$: each X atom in the compound binds $n/m$ atoms of B, so a rise of $b$ by $\delta$ lowers the ceiling by $n\delta/m$.

\subsection*{Problem 4: The optimal growth condition}

Find the value $b^*$ in the window \eqref{eq:window} that minimises $E_\mathrm{min}(b)$, for $n<m$, $n=m$ and $n>m$.

\textbf{Solution.} The signs of the slopes \eqref{eq:slope} decide each case.

For $n<m$ both slopes are negative. The energy falls across the whole window, whether or not it contains the kink, and
\begin{equation}
b^*=0,\qquad E_\mathrm{min}(b^*)=E_0+H-\frac{H_X}{m}\qquad(n<m). \label{eq:nlm}
\end{equation}
The optimum is the B-rich limit.

For $n=m$ the upper slope is zero. Every $b$ with $\max(H,b_k)\le b\le 0$ gives the same lowest energy, $E_0+H-H_X/m$.

For $n>m$ the energy falls up to $b_k$ and rises beyond it. The minimum lies at the kink if the window contains it, and otherwise at the B-poor end:
\begin{equation}
b^*=\max\!\left(H,\ \frac{H_X}{n}\right)\qquad(n>m). \label{eq:ngm}
\end{equation}
The lowest energy is
\begin{equation}
E_\mathrm{min}(b^*)=
\begin{cases}
E_0+H-H_X/n, & H_X/n\ge H,\\[2pt]
E_0+(nH-H_X)/m, & H_X/n<H .
\end{cases}
\end{equation}
In the first line AB coexists with both elemental X and X$_m$B$_n$. If $H_X/n>H$, reducing $b$ from $b_k$ to the B-poor limit raises the formation energy, since $x$ is already at its elemental ceiling while the A site becomes harder to vacate.

\subsection*{Problem 5: From energy to concentration}

Relate the concentration of a neutral impurity to $E_\mathrm{min}$, and compare two growth conditions at the same temperature.

\textbf{Solution.} Let $\beta=1/(k_BT)$, let $N$ be the density of A sites, and let $g$ be the number of degenerate internal states of the neutral impurity, with one state for the host site. The sites are independent at low concentration. The exchange of A for X with the reservoirs costs $E_f$, so a site has statistical weight 1 with A and weight $w$ with X:
\begin{equation}
w=g\,e^{-\beta E_f},\qquad c=\frac{w}{1+w}, \label{eq:site}
\end{equation}
where $c$ is the mean fraction of sites occupied by X. This fraction rises with $w$ and hence falls with $E_f$, so the solubility is reached at $E_f=E_\mathrm{min}(b)$. Replacing $c$ by $w$ makes a relative error $(w-c)/c=w$. For $w\ll1$ the density of neutral impurities is
\begin{equation}
C_0=gN e^{-\beta E_\mathrm{min}} . \label{eq:c0}
\end{equation}
For two conditions with energies $E_1\le E_2$ the ratio of densities is
\begin{equation}
R=\frac{C_0(E_1)}{C_0(E_2)}=e^{\beta(E_2-E_1)}\ge 1 . \label{eq:R}
\end{equation}
The constants $E_0$, $g$ and $N$ cancel.

If the compound limits the solubility over the whole window, \eqref{eq:branch} gives the ratio of the B-rich to the B-poor limit:
\begin{equation}
\frac{C_0(b=0)}{C_0(b=H)}=\exp\!\left[\beta\left(1-\frac nm\right)|H|\right]. \label{eq:ratio}
\end{equation}
The enthalpy $H_X$ cancels as well. It enters through the condition $H_X/n<H$ under which the formula was derived.

\subsection*{Problem 6: An optimum inside the window}

A model nitride AN has an assumed formation enthalpy of $-1.2$ eV per formula unit. A neutral impurity X on the A site forms X$_3$N$_4$, with an assumed formation enthalpy of $-4.0$ eV per formula unit. Find the best nitrogen chemical potential, and the loss in solubility at either end of the window at 1300 K.

\textbf{Solution.} Here $m=3$ and $n=4$, so $n>m$ and \eqref{eq:ngm} applies. The kink lies at
\begin{equation}
b_k=\frac{H_X}{4}=-1.00\ \mathrm{eV},
\end{equation}
which is above the N-poor limit $H=-1.2$ eV. The optimum is therefore the kink itself.

Between the kink and the N-poor limit the slope is $-1$, so the energy at the N-poor limit is higher by
\begin{equation}
E_\mathrm{min}(H)-E_\mathrm{min}(b_k)=b_k-H=0.200\ \mathrm{eV}.
\end{equation}
Between the kink and the N-rich limit the slope is $n/m-1=1/3$, so the energy at the N-rich limit is higher by
\begin{equation}
E_\mathrm{min}(0)-E_\mathrm{min}(b_k)=-\tfrac13 b_k=0.333\ \mathrm{eV}.
\end{equation}
With $k_BT=0.112$ eV, equation \eqref{eq:R} gives a solubility at the kink that exceeds the N-poor value by a factor of 5.96 and the N-rich value by a factor of 19.6.

\subsection*{Problem 7: An acceptor that sets its own Fermi level}

Let X$_A$ be an acceptor with states X$_A^0$ and X$_A^-$. Holes, electrons and X$_A^-$ are the charges present, and both carrier types obey Boltzmann statistics. Show that the optimum of Problem 4 is unchanged although the Fermi level now depends on the impurity concentration, and bound the gain in total solubility.

\textbf{Solution.} Let $E$ be the minimum formation energy of the neutral state. The charge transition level $\varepsilon_A$, measured from the valence-band edge, is the Fermi level at which both states have equal formation energy. The formation energy of X$_A^-$ falls by one unit per unit of $\varepsilon_F$, and is therefore $E+\varepsilon_A-\varepsilon_F$. The ionised state has one internal state, so in the dilute limit
\begin{equation}
C_-=N e^{-\beta(E+\varepsilon_A-\varepsilon_F)} .
\end{equation}
With effective densities of states $N_v$ and $N_c$ and gap $E_g$, the carrier densities are
\begin{equation}
p_h=N_v e^{-\beta\varepsilon_F},\qquad n_e=N_c e^{-\beta(E_g-\varepsilon_F)} .
\end{equation}
Two products are free of $\varepsilon_F$:
\begin{equation}
S=p_hC_-=NN_v e^{-\beta(E+\varepsilon_A)},\qquad n_i^2=p_hn_e=N_cN_v e^{-\beta E_g}.
\end{equation}
Charge neutrality is $p_h=C_-+n_e$. Multiplication by $p_h$ gives $p_h^2=S+n_i^2$, and hence
\begin{equation}
C_-=\frac{S}{\sqrt{S+n_i^2}},\qquad \frac{dC_-}{dS}=\frac{S/2+n_i^2}{(S+n_i^2)^{3/2}}>0 . \label{eq:cminus}
\end{equation}
Both $S$ and $C_0$ are proportional to $e^{-\beta E}$. The total $C=C_0+C_-$ therefore rises whenever $E$ falls, and it is largest where $E_\mathrm{min}(b)$ is smallest. The optimum $b^*$ is the one found in Problem 4.

For two conditions with energies $E_1\le E_2$, $S_1/S_2=R$ with $R$ from \eqref{eq:R}. Then
\begin{equation}
\frac{C_{-,1}}{C_{-,2}}=R\,\sqrt{\frac{S_2+n_i^2}{S_1+n_i^2}} .
\end{equation}
The square root is at most 1, because $S_1\ge S_2$. It is at least $\sqrt{S_2/S_1}=R^{-1/2}$, because adding the same positive term to numerator and denominator moves their ratio towards 1. The ionised density thus grows by a factor between $\sqrt R$ and $R$, while the neutral density grows by $R$. The ratio of the totals is a weighted mean of these two factors, so
\begin{equation}
\sqrt R\le\frac{C_1}{C_2}\le R . \label{eq:bounds}
\end{equation}

\subsection*{Problem 8: Mg in GaN bounded by Mg$_3$N$_2$}

Find the limiting phase and the best growth condition for Mg on the Ga site of GaN. Evaluate the solubility at 1300 K in a model with these assumed parameters: $\Delta H_f(\mathrm{GaN})=-1.2$ eV and $\Delta H_f(\mathrm{Mg_3N_2})=-4.8$ eV per formula unit, $E_0=1.0$ eV for the neutral state, $\varepsilon_A=0.2$ eV, $g=4$, $N=$ 4 × 10²² cm$^{-3}$, $N_v=$ 4 × 10²⁰ cm$^{-3}$ and $N_c=$ 2 × 10¹⁹ cm$^{-3}$. The gap is the compiled value $3.44$ eV at 300 K (listed by Wing, 2021), and the model assumes the same gap at the growth temperature.

\textbf{Solution.} The compound Mg$_3$N$_2$ has $m=3$ and $n=2$. Since $n<m$, equation \eqref{eq:nlm} places the optimum at the N-rich limit, $\Delta\mu_\mathrm{N}=0$. Under the stated premises this follows from the stoichiometry and holds for any negative $H$ and $H_X$. The assumed parameters determine the size of the gain.

\textit{Limiting phase.} Elemental Mg would take over below
\begin{equation}
b_k=\tfrac12\Delta H_f(\mathrm{Mg_3N_2})=-2.40\ \mathrm{eV}.
\end{equation}
This lies below the Ga-rich limit of $-1.2$ eV, so in the model Mg$_3$N$_2$ limits the solubility over the whole window. The kink would enter the window if the formation enthalpy of Mg$_3$N$_2$ were above $2H=-2.40$ eV. The N-rich limit would remain the optimum, because the slope is negative on both sides of the kink.

\textit{Formation energy.} Equation \eqref{eq:branch} becomes
\begin{equation}
E_f=E_0+\Delta H_f(\mathrm{GaN})-\tfrac13\Delta H_f(\mathrm{Mg_3N_2})-\tfrac13\Delta\mu_\mathrm{N}.
\end{equation}
Going from the Ga-rich to the N-rich limit makes the Ga site easier to vacate by $|H|$, while the ceiling on the Mg chemical potential falls by $\tfrac23|H|$. The net gain is $\tfrac13|H|=0.40$ eV.

\textit{Solubility.} Equations \eqref{eq:c0} and \eqref{eq:cminus} give the following values, with energies in eV and densities in cm$^{-3}$.

\begin{center}
\begin{tabular}{lccc}
 & Ga-rich & midpoint & N-rich\\
\hline
$\Delta\mu_\mathrm{N}$ & $-1.20$ & $-0.60$ & $0$\\
$\Delta\mu_\mathrm{Mg}$ & $-0.80$ & $-1.20$ & $-1.60$\\
$E_f$ (neutral) & $1.80$ & $1.60$ & $1.40$\\
$C_0$ & 1.68 × 10¹⁶ & 1.00 × 10¹⁷ & 5.98 × 10¹⁷\\
$C_-$ & 5.31 × 10¹⁷ & 1.30 × 10¹⁸ & 3.17 × 10¹⁸\\
$C_0+C_-$ & 5.48 × 10¹⁷ & 1.40 × 10¹⁸ & 3.77 × 10¹⁸\\
\end{tabular}
\end{center}

The neutral density grows from the Ga-rich to the N-rich limit by the factor of \eqref{eq:ratio},
\begin{equation}
R=\exp\!\left(\frac{|H|}{3k_BT}\right)=35.5.
\end{equation}
The total density grows by a factor of 6.87, which lies between $\sqrt R=5.96$ and $R$, as \eqref{eq:bounds} requires.

\textit{Consistency of the model.} At the N-rich limit the impurity occupies a fraction 9.41 × 10⁻⁵ of the Ga sites, in line with the dilute limit. The hole density is there 0.00792 of $N_v$, in line with Boltzmann statistics. At the Ga-rich limit, where $S$ is smallest, $n_i^2/S$ is 1.31 × 10⁻⁹, so thermally generated electrons leave $C_-=\sqrt S$ unchanged to the printed digits.

For Mg on the Ga site bounded by Mg$_3$N$_2$, the highest solubility is thus reached at the N-rich limit, where GaN coexists with Mg$_3$N$_2$ and the nitrogen reference phase.